# Dispersive transients and superlinear transit time from an exponential band tail: a numerical check

```python
# Result under test: multiple trapping in an exponential tail gives a current
#   I ~ t^-(1-alpha) before transit and I ~ t^-(1+alpha) after it,
#   alpha = T/T0 < 1, with transit time proportional to (L/F)^(1/alpha).
# Symbols: nu = attempt rate of release, omega = total capture rate,
#   t0 = L/(mu0 F) = free transit time, y = trap depth / kT,
#   release rate = nu exp(-y), depth distribution = alpha exp(-alpha y).
# Currents are per injected charge (unit 1/s). Times are in seconds inside.
import numpy as np
from scipy.constants import k as k_boltzmann, e as e_charge
from scipy.optimize import brentq
from scipy.special import gamma, binom

T, T0 = 300.0, 500.0
alpha_main = T / T0
nu, omega = 1.0e12, 1.0e12
mu0, field = 1.0e-3, 1.0e7            # m^2/(V s), V/m
thicknesses = np.array([5e-6, 10e-6, 20e-6])
free_transit = thicknesses / (mu0 * field)
t0_main = free_transit[0]

# Quadrature over trap depth
nodes, weights = np.polynomial.legendre.leggauss(400)
depth = 40.0 * (nodes + 1.0)
weights = 40.0 * weights
release = nu * np.exp(-depth)


def trap_integral(s, alpha, moment=0):
    p = alpha * np.exp(-alpha * depth) * depth**moment
    return (weights * p / (s[:, None] + release)).sum(axis=1)


def phi(s, alpha):
    return s * (1.0 + omega * trap_integral(s, alpha))


def invert(transform, t, n_terms=50, n_avg=12):
    """Laplace inversion: Fourier series on a vertical line, Euler-averaged."""
    shift = 18.4
    k = np.arange(n_terms + n_avg + 1)
    s = (shift + 2j * np.pi * k) / (2.0 * t)
    terms = (-1.0)**k * transform(s).real
    terms[0] *= 0.5
    partial = np.cumsum(terms)[n_terms:]
    mean = np.sum(binom(n_avg, np.arange(n_avg + 1)) * partial) / 2.0**n_avg
    return np.exp(shift / 2.0) / t * mean


def current_transform(s, alpha, t0):
    z = phi(s, alpha) * t0
    return -np.expm1(-z) / z


def current(t, alpha, t0):
    return invert(lambda s: current_transform(s, alpha, t0), t)


def collected(t, alpha, t0):
    return invert(lambda s: current_transform(s, alpha, t0) / s, t)


def log_slope(t, alpha, t0):
    h = 1.05
    ratio = current(t * h, alpha, t0) / current(t / h, alpha, t0)
    return np.log(ratio) / (2.0 * np.log(h))


# Derived formulas
def amplitude(alpha):
    return omega * nu**(-alpha) * np.pi * alpha / np.sin(np.pi * alpha)


def early_law(t, alpha, t0):
    return t**(alpha - 1.0) / (t0 * amplitude(alpha) * gamma(alpha))


def late_law(t, alpha, t0):
    return (alpha * amplitude(alpha) * t0 * t**(-1.0 - alpha)
            / (2.0 * gamma(1.0 - alpha)))


def transit_law(alpha, t0):
    shape = gamma(1.0 + alpha) / (2.0 * gamma(1.0 - alpha))
    return (amplitude(alpha) * t0)**(1 / alpha) * shape**(0.5 / alpha)


tT = transit_law(alpha_main, t0_main)
print(f"T = {T:.0f} K, T0 = {T0:.0f} K, alpha = {alpha_main:.3f}")
print(f"tail energy kT0 = {1e3*k_boltzmann*T0/e_charge:.2f} meV")
print(f"nu = {nu:.1e} 1/s, omega = {omega:.1e} 1/s")
print(f"mu0 = {mu0*1e4:.1f} cm^2/(V s), F = {field:.1e} V/m")
print(f"L = {thicknesses[0]*1e6:.1f} um, free transit t0 = {t0_main*1e9:.3f} ns")
print(f"mean number of captures omega*t0 = {omega*t0_main:.0f}")
print(f"A = {amplitude(alpha_main):.4e} s^(alpha-1)")
print(f"transit time from formula = {tT*1e9:.3f} ns")

# Small-s form of the transform, against quadrature over the traps
s_test = np.array([1.0 / tT])
phi_num = phi(s_test, alpha_main)[0]
phi_law = amplitude(alpha_main) * s_test[0]**alpha_main
print(f"Phi(1/t_T): quadrature {phi_num:.4e}, A s^alpha {phi_law:.4e} 1/s")
assert abs(phi_num / phi_law - 1.0) < 0.01

# Random simulation of single carriers, against the inverted transform
rng = np.random.default_rng(12345)
edges = np.array([1e-9, 1e-8, 1e-7, 1e-6, 1e-5])
n_batches, batch, n_events = 20, 1000, 700
samples = []
for _ in range(n_batches):
    free = rng.exponential(1.0 / omega, (batch, n_events))
    trap_depth = rng.exponential(T0 / T, (batch, n_events))   # in kT
    wait = rng.exponential(1.0, (batch, n_events)) * np.exp(trap_depth) / nu
    free_sum = np.cumsum(free, axis=1)
    assert free_sum[:, -1].min() > t0_main
    step = np.clip(t0_main - (free_sum - free), 0.0, free) / t0_main
    start = np.cumsum(free + wait, axis=1) - (free + wait)
    samples.append(np.stack([
        np.where((start >= a) & (start < b), step, 0.0).sum(axis=1)
        for a, b in zip(edges[:-1], edges[1:])], axis=1))
samples = np.concatenate(samples)
sim_mean = samples.mean(axis=0)
sim_error = samples.std(axis=0) / np.sqrt(len(samples))
charge = np.array([collected(t, alpha_main, t0_main) for t in edges])
print(f"simulated carriers = {len(samples)}; charge fraction per interval:")
for j, expected in enumerate(np.diff(charge)):
    print(f" {edges[j]*1e9:.0f}-{edges[j+1]*1e9:.0f} ns: simulation "
          f"{sim_mean[j]:.4f} +- {sim_error[j]:.4f}, transform {expected:.4f}")
    assert abs(sim_mean[j] - expected) < 5.0 * sim_error[j]
    assert abs(sim_mean[j] / expected - 1.0) < 0.10

# Currents at two times, full transform against the power laws
for t, law, name in ((1e-9, early_law, "early"), (1e-5, late_law, "late")):
    full, simple = current(t, alpha_main, t0_main), law(t, alpha_main, t0_main)
    print(f"I/q at {t*1e9:.0f} ns: full {full:.4e}, {name} law {simple:.4e} 1/s")
    assert abs(full / simple - 1.0) < 0.04   # next terms of the expansions

print("local slope d ln I / d ln t of the full current:")
for x in (0.01, 0.1, 1.0, 10.0, 100.0, 1e5):
    print(f" t/t_T = {x:g}: {log_slope(x*tT, alpha_main, t0_main):.4f}")

# Slopes, prefactors and crossing of tangents at three temperatures
print("slopes at 0.01 t_T and 1e5 t_T, and crossing of the tangents:")
for temperature in (200.0, 250.0, 300.0):
    a = temperature / T0
    t_cross = transit_law(a, t0_main)
    t1, t2 = 0.01 * t_cross, 1e5 * t_cross
    i1, i2 = current(t1, a, t0_main), current(t2, a, t0_main)
    m1, m2 = log_slope(t1, a, t0_main), log_slope(t2, a, t0_main)
    log_t = (np.log(i2 / i1) + m1*np.log(t1) - m2*np.log(t2)) / (m1 - m2)
    measured = np.exp(log_t)
    print(f" {temperature:.0f} K: {m1:.4f}, {m2:.4f}; crossing "
          f"{measured*1e9:.2f} ns, formula {t_cross*1e9:.2f} ns")
    assert abs(m1 + 1.0 - a) < 0.01 and abs(m2 + 1.0 + a) < 0.01
    assert abs(i1 / early_law(t1, a, t0_main) - 1.0) < 0.02
    assert abs(i2 / late_law(t2, a, t0_main) - 1.0) < 0.02
    assert abs(measured / t_cross - 1.0) < 0.05  # tangents extrapolated far


# Thickness law from the time at which half the charge is collected
def half_time(alpha, t0, low, high):
    root = brentq(lambda z: collected(np.exp(z), alpha, t0) - 0.5,
                  np.log(low), np.log(high))
    return np.exp(root)


half = []
for L, t0 in zip(thicknesses, free_transit):
    t_form = transit_law(alpha_main, t0)
    half.append(half_time(alpha_main, t0, 1e-2 * t_form, 1e2 * t_form))
    mobility = L / (field * t_form) * 1e4
    print(f"L = {L*1e6:.0f} um: t_half = {half[-1]*1e9:.2f} ns, t_T = "
          f"{t_form*1e9:.2f} ns, L/(F t_T) = {mobility:.4f} cm^2/(V s)")
exponent = np.log(half[-1] / half[0]) / np.log(thicknesses[-1] / thicknesses[0])
print(f"thickness exponent = {exponent:.4f}, 1/alpha = {1/alpha_main:.4f}")
assert abs(exponent - 1.0 / alpha_main) < 0.01

# Control with alpha = 3: transit close to linear in thickness. Just above
#   alpha = 1 the linear law is reached only slowly, in very thick layers.
a_hot = 3.0
half_hot = [half_time(a_hot, t0, 0.2 * t0, 20.0 * t0) for t0 in free_transit]
exponent_hot = (np.log(half_hot[-1] / half_hot[0])
                / np.log(thicknesses[-1] / thicknesses[0]))
expected_hot = 0.5 * t0_main * (1.0 + omega * a_hot / (nu * (a_hot - 1.0)))
print(f"control alpha = {a_hot:.0f}: thickness exponent = {exponent_hot:.4f}")
print(f" t_half = {half_hot[0]*1e9:.4f} ns, formula {expected_hot*1e9:.4f} ns")
assert abs(exponent_hot - 1.0) < 0.02
assert abs(half_hot[0] / expected_hot - 1.0) < 0.02

# Waiting-time tail and its link with the late current
t_late = 1e-5
p_depth = alpha_main * np.exp(-alpha_main * depth)
psi = np.sum(weights * p_depth * release * np.exp(-release * t_late))
psi_law = (alpha_main * gamma(1 + alpha_main) * nu**(-alpha_main)
           * t_late**(-1 - alpha_main))
print(f"waiting density at 10 us: quadrature {psi:.4e}, law {psi_law:.4e} 1/s")
print(f"omega t0 psi/2 at 10 us = {0.5*omega*t0_main*psi:.4e} 1/s")
assert abs(psi / psi_law - 1.0) < 1e-3
t_far = 1e5 * tT
psi_far = np.sum(weights * p_depth * release * np.exp(-release * t_far))
far_current = current(t_far, alpha_main, t0_main)
assert abs(0.5 * omega * t0_main * psi_far / far_current - 1.0) < 0.01

# Sinking of the mean trapped depth in a layer too thick to be crossed
kT_meV = 1e3 * k_boltzmann * T / e_charge
for t in (1e-6, 1e-5):
    mean_depth = invert(lambda s: omega * trap_integral(s, alpha_main, 1)
                        / phi(s, alpha_main), t)
    depth_law = (np.log(nu * t) + np.euler_gamma
                 + np.pi / np.tan(np.pi * alpha_main))
    print(f"mean depth at {t*1e6:.0f} us: {mean_depth*kT_meV:.2f} meV, "
          f"law {depth_law*kT_meV:.2f} meV")
    assert abs(mean_depth - depth_law) < 0.05

print("every check passed")
```

Output:

```
T = 300 K, T0 = 500 K, alpha = 0.600
tail energy kT0 = 43.09 meV
nu = 1.0e+12 1/s, omega = 1.0e+12 1/s
mu0 = 10.0 cm^2/(V s), F = 1.0e+07 V/m
L = 5.0 um, free transit t0 = 0.500 ns
mean number of captures omega*t0 = 500
A = 1.2505e+05 s^(alpha-1)
transit time from formula = 25.912 ns
Phi(1/t_T): quadrature 4.4372e+09, A s^alpha 4.4565e+09 1/s
simulated carriers = 20000; charge fraction per interval:
 1-10 ns: simulation 0.2129 +- 0.0013, transform 0.2130
 10-100 ns: simulation 0.4696 +- 0.0022, transform 0.4732
 100-1000 ns: simulation 0.1861 +- 0.0020, transform 0.1836
 1000-10000 ns: simulation 0.0453 +- 0.0012, transform 0.0436
I/q at 1 ns: full 4.2973e+07, early law 4.2755e+07 1/s
I/q at 10000 ns: full 8.5873e+02, late law 8.4566e+02 1/s
local slope d ln I / d ln t of the full current:
 t/t_T = 0.01: -0.4034
 t/t_T = 0.1: -0.4014
 t/t_T = 1: -0.9864
 t/t_T = 10: -1.6284
 t/t_T = 100: -1.6181
 t/t_T = 100000: -1.6003
slopes at 0.01 t_T and 1e5 t_T, and crossing of the tangents:
 200 K: -0.6001, -1.3984; crossing 2401.55 ns, formula 2469.02 ns
 250 K: -0.5000, -1.5000; crossing 154.20 ns, formula 154.21 ns
 300 K: -0.4034, -1.6003; crossing 26.16 ns, formula 25.91 ns
L = 5 um: t_half = 27.44 ns, t_T = 25.91 ns, L/(F t_T) = 0.1930 cm^2/(V s)
L = 10 um: t_half = 87.29 ns, t_T = 82.27 ns, L/(F t_T) = 0.1216 cm^2/(V s)
L = 20 um: t_half = 277.50 ns, t_T = 261.18 ns, L/(F t_T) = 0.0766 cm^2/(V s)
thickness exponent = 1.6691, 1/alpha = 1.6667
control alpha = 3: thickness exponent = 1.0010
 t_half = 0.6238 ns, formula 0.6250 ns
waiting density at 10 us: quadrature 3.3826e+00, law 3.3826e+00 1/s
omega t0 psi/2 at 10 us = 8.4566e+02 1/s
mean depth at 1 us: 346.07 meV, law 345.69 meV
mean depth at 10 us: 405.39 meV, law 405.22 meV
every check passed
```
